# When wetting stiffness suppresses the linear elastic instability of a strained film

## 1. A flat strained film with nothing to hold it

A film grown coherently on a substrate of different lattice constant is stressed. If its surface becomes wavy, the crests can relax sideways and elastic energy is released. Surface energy opposes the waviness. Suppose that the substrate is deformable and very deep, and that the surface energy varies smoothly with slope. For a wave of wavenumber $q$ the surface cost then grows as $q^2$ and the elastic gain as $q$, so at long wavelengths the gain wins, however small the stress. With these two effects alone, every such film of unlimited lateral size would be unstable, even one a few atomic layers thick.

A very thin film also feels its substrate: its energy depends on its thickness. This adds a term $w$ that does not vanish at long wavelength, and the response becomes

$$R(q)=gq^2-eq+w .$$

We derive the three terms, show that $w>e^2/(4g)$ removes every growing linear mode, and find where that statement stops.

## 2. Setting and conventions

The solid lies below the surface $z=h_0+\eta$, where $h_0$ is the mean thickness and $\eta$ has zero mean. Film and substrate are isotropic with the same Young modulus $E$ and Poisson ratio $\nu$. The flat film carries an equal biaxial misfit stress, $\sigma_{xx}=\sigma_{yy}=s$, and the substrate is unstressed and much deeper than the wavelength. There are no dislocations, and $h_0$ is held fixed while the perturbation evolves.

Take $\eta=a\cos qx$ with $qa\ll1$. Angle brackets denote an average over the surface. The response $R$ is defined by the energy change per projected area,

$$\Delta F=\frac{a^2}{4}R(q).$$

Energy falls when $R<0$. Since the film is isotropic in its plane, the direction of the wave does not matter, and $q>0$ denotes the length of the wavevector.

## 3. Surface and wetting terms

Let the surface energy per true area be $g$, independent of orientation. The true area per projected area is $\sqrt{1+\eta'^2}\simeq1+\eta'^2/2$, and $\langle\eta'^2\rangle=q^2a^2/2$. Hence

$$\Delta F_{\rm surf}=\frac g2\langle\eta'^2\rangle=\frac{a^2}{4}\,gq^2 .$$

Let $W(h)$ be the thickness-dependent wetting energy per area. Its linear term averages to zero, leaving

$$\Delta F_{\rm wet}=\frac12W''(h_0)\langle\eta^2\rangle=\frac{a^2}{4}\,w,\qquad w=W''(h_0).$$

Thus $w$ is a curvature of the energy. A wetting energy that is merely large, but linear in $h$, gives no protection.

## 4. Elastic term

**Traction.** To first order the outward normal is $(-\eta',1)$ in the $x,z$ plane. Let $\delta\sigma$ be the stress added by the corrugation. The total traction on the free surface must vanish:

$$-s\eta'+\delta\sigma_{xz}=0,\qquad \delta\sigma_{zz}=0 .$$

With $\eta'=-qa\sin qx$, the flat half-space must therefore carry $\delta\sigma_{xz}=-sqa\sin qx$ at its surface, which we place at $z=0$.

**Solution.** Use the stress function $\phi=Bze^{qz}\cos qx$, which decays into the solid. Its Laplacian is $2qBe^{qz}\cos qx$, which is harmonic, so $\phi$ is biharmonic as required. The stresses are

$$\delta\sigma_{xx}=\phi_{zz}=B(2q+q^2z)e^{qz}\cos qx,$$
$$\delta\sigma_{zz}=\phi_{xx}=-q^2Bze^{qz}\cos qx,$$
$$\delta\sigma_{xz}=-\phi_{xz}=qB(1+qz)e^{qz}\sin qx .$$

At $z=0$ the normal stress vanishes, and the shear condition gives $B=-sa$. Nothing varies along $y$, so the added strain is plane strain:

$$\delta\varepsilon_{xx}=\frac{1+\nu}{E}\left[(1-\nu)\delta\sigma_{xx}-\nu\delta\sigma_{zz}\right].$$

At the surface this is $-2(1-\nu^2)sqa\cos qx/E$. A crest of a stretched film ($s>0$) contracts; a crest of a compressed film expands. Both relax. Integration over $x$, with no mean stretch because the substrate fixes the lateral size, gives

$$u_x=-\frac{2(1-\nu^2)}{E}\,sa\sin qx .$$

**Energy.** Let $\sigma^0$ be the misfit stress. The elastic energy change is

$$\Delta U=\int\left(\sigma^0:\delta\varepsilon+\tfrac12\delta\sigma:\delta\varepsilon\right)dV .$$

The energy of the material moved from troughs to crests adds nothing, because $\langle\eta\rangle=0$. The total stress $\sigma^0+\delta\sigma$ is in equilibrium and exerts no traction on the surface, so its work on the added displacement vanishes: $\int(\sigma^0+\delta\sigma):\delta\varepsilon\,dV=0$. Therefore $\Delta U=\frac12\int\sigma^0:\delta\varepsilon\,dV$.

The divergence theorem turns this into a surface integral. The flat film–substrate interface does not contribute, since $\sigma^0$ has no traction on a plane normal to $z$. Using $n_x\,dS=-\eta'\,dx$ per unit length along $y$,

$$\Delta F_{\rm el}=-\frac s2\langle\eta'u_x\rangle
=-\frac s2\cdot\frac{2(1-\nu^2)}{E}sqa^2\cdot\frac12
=-\frac{a^2}{4}\,eq,$$

$$e=\frac{2(1-\nu^2)s^2}{E}.$$

The film thickness has dropped out because the moduli match. If $\varepsilon$ is the misfit strain, then $s=E\varepsilon/(1-\nu)$ and $e=2E(1+\nu)\varepsilon^2/(1-\nu)$.

## 5. The threshold

Adding the three terms and completing the square gives

$$R(q)=g\left(q-\frac{e}{2g}\right)^2+w-\frac{e^2}{4g}.$$

For $g,e>0$ the smallest value occurs at $q_*=e/(2g)$. There are three cases.

- If $w>e^2/(4g)$, then $R>0$ for every $q$. Different plane waves do not couple at quadratic order, so every small perturbation costs energy.
- If $w=e^2/(4g)$, the wave at $q_*$ is neutral, and higher-order terms decide its fate.
- If $w<e^2/(4g)$, waves between the roots of $R$ lower the energy:

$$q_\pm=\frac{e\pm\sqrt{e^2-4gw}}{2g}\qquad(q>0).$$

At $w=0$ the band is $0<q<e/g$, the result described at the start. A positive $w$ first removes the longest waves and then closes the band around $q_*$. Since $e\propto\varepsilon^2$, the threshold stiffness scales as $\varepsilon^4$ at fixed $g$, $E$ and $\nu$.

The condition is sufficient for any lateral size. For an unbounded film, any $w<e^2/(4g)$ gives growing modes; a small periodic area may have no allowed wavevector inside the unstable band.

## 6. Why the mobility does not change the threshold

Material moves down gradients of the chemical potential, here expressed per unit height change, $\mu=\delta F/\delta\eta=R\eta$. In this expression $R$ acts on each Fourier component. Surface diffusion with mobility $M(x)>0$ gives

$$\eta_t=\partial_x(M\partial_x\mu)=-LR\eta,\qquad L=-\partial_xM\partial_x .$$

Let $\eta\propto e^{\lambda t}$ and multiply $\lambda\eta=-LR\eta$ by the complex conjugate of $R\eta$. Integration over a period gives

$$\lambda\int(R\eta)^*\eta\,dx=-\int M\,|\partial_x(R\eta)|^2dx\le0 .$$

Above threshold the integral on the left is positive, so $\lambda\le0$. Equality needs constant $R\eta$, hence constant $\eta$, which the zero-mean condition excludes. All zero-mean modes decay.

Below threshold, mobility affects the rates but not the number of growing modes. On zero-mean profiles $L$ is positive, and $LR$ has the same eigenvalues as $L^{1/2}RL^{1/2}$. This symmetric form has as many negative eigenvalues as $R$.

For uniform $M$, $\lambda=-Mq^2R(q)$. Setting its derivative to zero for $q>0$ gives $4gq^2-3eq+2w=0$. The larger root is the fastest growing wave:

$$q_f=\frac{3e+\sqrt{9e^2-32gw}}{8g}\qquad\left(w<\frac{e^2}{4g}\right).$$

It moves from $3e/(4g)$ at $w=0$ to $q_*$ at threshold. The argument assumes relaxation of $F$; a destabilizing current driven by deposition is outside it.

## 7. From stiffness to thickness

Take the model wetting energy $W=De^{-h/d}$, with strength $D$ and decay length $d$. Then $w=(D/d^2)e^{-h/d}$ falls as the film thickens. Setting $w=e^2/(4g)$ and taking the logarithm gives

$$h_c=d\ln\frac{4gD}{d^2e^2}.$$

Films thinner than $h_c$ are linearly stable. If the argument of the logarithm is at most one, no positive thickness is. Doubling the misfit at fixed other parameters multiplies $e^2$ by 16 and lowers $h_c$ by $4d\ln2$.

## 8. Example: GaN on AlN

The following inputs are rough: $E=300$ GPa, $\nu=0.25$, misfit magnitude $0.024$, $g=12$ eV/nm², $D=1.5$ eV/nm², and $d=0.26$ nm, equal to the bilayer height $b$. GaN is compressed, but $e$ depends on $s^2$. The stress magnitude is

$$|s|=\frac{300\times0.024}{0.75}=9.60\ \text{GPa}=59.9\ \text{eV/nm}^3 .$$

The same conversion makes $E=1872$ eV/nm³, so

$$e=\frac{2(0.9375)(59.92)^2}{1872}=3.60\ \text{eV/nm}^3,$$
$$\frac{e^2}{4g}=\frac{3.595^2}{48}=0.269\ \text{eV/nm}^4,\qquad q_*=\frac{3.595}{24}=0.150\ \text{nm}^{-1}.$$

The threshold wavelength is $2\pi/q_*=42$ nm, and

$$h_c=0.26\ln\frac{48\times1.5}{0.26^2\times3.595^2}=1.15\ \text{nm},$$

or 4.4 bilayers. At four bilayers $w=0.406$ eV/nm⁴, above threshold. At five, $w=0.150$ eV/nm⁴, and waves with $q$ from 0.050 to 0.250 nm⁻¹ are unstable. For uniform mobility the fastest has $q_f=0.192$ nm⁻¹, a wavelength of 33 nm.

## 9. How far the example describes the real film

**Elasticity.** Wurtzite GaN is anisotropic, and AlN has different moduli. The coefficient $e$ then becomes a function $e(qh)$, and stability requires

$$w>\max_q\left[e(qh)q-gq^2\right].$$

To size this, use rough constants $(C_{11},C_{12},C_{13},C_{33},C_{44})$ of $(390,145,106,398,105)$ GPa for GaN and $(400,140,110,380,120)$ GPa for AlN. The misfit stress is now $0.024(C_{11}+C_{12}-2C_{13}^2/C_{33})=11.5$ GPa. The elastic equations were solved numerically by carrying the decaying substrate solutions through the film with a matrix exponential, and the threshold was matched to $W''(h)$.

The threshold stiffness rises to 0.51 eV/nm⁴, and $h_c$ falls to 0.98 nm, or 3.8 bilayers. The four-bilayer film, stable in the isotropic model, is now unstable. The stress change alone would multiply the threshold by $(11.485/9.60)^4=2.05$; the changed compliance reduces this factor to 1.88. The logarithm keeps the thickness shift to 0.16 nm.

**Dislocations.** A rough equilibrium estimate balances the line energy of an interfacial edge dislocation against the work of the misfit stress:

$$\frac{Eb_d^2}{8\pi(1-\nu^2)}\left[\ln\frac h{b_d}+1\right]=|s|b_dh .$$

For Burgers length $b_d=0.32$ nm and the isotropic parameters, the numerical root is $h=0.83$ nm. This is below both values of $h_c$, so coherence up to $h_c$ would rely on a barrier to forming dislocations. The estimate is sensitive to the core energy, however: replacing the 1 in the bracket by 2 moves the root to 1.51 nm, above both values. The model assumes coherence and does not settle this question.

**Facets.** If the flat surface is a true facet, steps of energy $\beta$ per length cost $(\beta/b)\langle|\eta'|\rangle=2\beta qa/(\pi b)$ per area. This is linear in $a$ and beats any quadratic gain at small amplitude. For the five-bilayer film at $q_*$, $R=-0.120$ eV/nm⁴. Equating the cost to $a^2|R|/4$ gives

$$a=\frac{8\beta q_*}{\pi b|R|}=1.2\ \text{nm}$$

for a rough $\beta=0.10$ eV/nm. This amplitude is far larger than $d$, so the quadratic gain cannot be trusted there. With the full exponential, the wetting cost at this amplitude is about 0.2 eV/nm², while the surface and elastic terms together release only about 0.1 eV/nm². At smaller amplitudes the quadratic form overstates the gain, and at larger ones the wetting cost grows faster still. Within this model, the cosine wave at $q_*$ therefore never repays its step cost. The smooth response thus applies to a surface without such a cusp in its energy.

**Smaller effects.** At 1000 K, the four-bilayer film has

$$\langle\eta^2\rangle=\int_0^{\pi/b_d}\frac{q\,k_BT}{2\pi R(q)}\,dq,$$

whose square root is 0.09 nm by numerical integration. Averaging the exponential over Gaussian heights multiplies $w$ by $\exp[\langle\eta^2\rangle/(2d^2)]=1.07$. Surface stress, taken equal to $g$, adds a normal traction that is $gq_*/|s|=3\%$ of the misfit traction.

**The real case.** GaN on AlN can form islands above a wetting layer of roughly two to three bilayers, depending on growth conditions. The model values, near four, have the right order but are not a prediction, because $D$ and $d$ are only rough inputs. Facets and dislocations are the assumptions most in doubt. For a coherent, unfaceted film whose wetting energy is known, $h_c$ marks where small waves begin to grow. It is not a safe design thickness, because finite mounds can lower the energy of a thinner film, as Section 10 shows.

## 10. Why the word "linear" must stay

A positive quadratic energy protects against small disturbances, not necessarily against finite mounds. Consider three waves of equal amplitude,

$$\eta=a\sum_{i=1}^3\cos(\mathbf k_i\cdot\mathbf r),\qquad \mathbf k_1+\mathbf k_2+\mathbf k_3=0,\quad |\mathbf k_i|=q_* .$$

Here $\langle\eta^2\rangle=3a^2/2$. In the cube, the product of all three cosines appears six times with average $1/4$, while the other terms average to zero, so $\langle\eta^3\rangle=3a^3/2$.

Let $w_c=e^2/(4g)$. At $q_*$ the surface and elastic terms together equal $-w_c$. Keeping these quadratic but retaining the full exponential wetting energy,

$$\Delta F=-\frac{3}{4}w_ca^2+wd^2\left(\left\langle e^{-\eta/d}\right\rangle-1\right)$$
$$=\frac34(w-w_c)a^2-\frac{w}{4d}a^3+\cdots .$$

The cubic term favours mounds with high crests and shallow troughs. Numerical averaging of the exponential shows that such a pattern can have lower energy than the flat film up to $w/w_c=1.13$, where $a=0.20$ nm. The flat film is then linearly stable but only metastable within this model.

Cubic elastic terms are omitted. By scaling, they are smaller than the wetting term by a factor of order $q_*d=0.04$, so the value 1.13 is approximate. The four-bilayer film of the isotropic example has $w/w_c=1.51$ and lies outside this window. That excludes this particular pattern, not every large disturbance.

An isolated mound on a very large film is an example. For $\eta=He^{-r^2/(2L^2)}$, with its material drawn from the distant film, the same energy gives

$$\Delta F=\frac{\pi}{2}gH^2-\frac{\pi^{3/2}}{4}eH^2L+wd^2\int\left(e^{-\eta/d}-1+\frac{\eta}{d}\right)d^2r .$$

On the four-bilayer film, $H=2.08$ nm and $L=11.7$ nm give surface, elastic and wetting terms of about $82$, $-253$ and $126$ eV. The sum is about $-45$ eV, although the slope nowhere exceeds 0.11. Choosing the best $L$ at each height, the energy first rises to roughly 1.4 eV near $H=0.65$ nm, about $16\,k_BT$ at 1000 K, and then falls. These values are differences of large terms and rest on the quadratic elastic energy. Solving the elasticity on the actual mound shape weakens the elastic term by 3–4% at $H/L=0.18$; the sum becomes about $-37$ eV and the maximum about 1.7 eV ($19\,k_BT$) near $H=0.75$ nm. The maximum is taken along Gaussian shapes only, so other shapes may cross lower. Within this model the four-bilayer film is therefore metastable: small waves decay, but a large enough mound grows.

Numerical values quoted here were computed with a short program.
